**Critical dipole for binding an electron**

A fixed dipole $p$ binds an electron only above $p_c=0.6393\ e a_0=1.625$ D, where the lowest eigenvalue $\lambda$ of $L^2-2p\cos\theta$ equals $-1/4$. The program asserts that a Legendre matrix and power series from the two poles give the same $p_c$. For charges $\pm q$ at distance $R$, with $p=qR$, it asserts that no level is found at two dipoles below $p_c$, and that trial functions on separate shells have negative energy at $p=2\ e a_0$. With $\tau^2=-1/4-\lambda$, it compares the computed levels with a matching formula whose successive energies have the ratio $e^{-2\pi/\tau}$. A Gaussian-basis calculation without separation of variables checks the lowest two levels. A point dipole with a hard core is solved in coupled angular channels and compared with its own formula. The output shows four levels of the finite dipole approaching the ratio 0.005466, and a binding energy that collapses as $p$ nears $p_c$.

## Verification by program

```python
"""
Result under test: a fixed dipole p binds an electron only if p > p_c, where the
lowest eigenvalue lam(p) of L^2 - 2 p cos(theta) equals -1/4 at p_c = 0.6393 e a0.
The same p_c holds for a point dipole and for charges +q, -q at distance R (p = q R).
Above p_c there are infinitely many levels with E(n+1)/E(n) -> exp(-2 pi/tau),
tau^2 = -1/4 - lam.  (The point dipole then needs a short-range condition;
here a hard core of radius r0 supplies it.)
Symbols: xi, eta = prolate spheroidal coordinates, xi = cosh(mu);
kappa = sqrt(-2E), c = kappa R/2.  Hartree atomic units throughout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import loggamma
from pyscf import gto


def cosine_matrix(size, m=0):
    l = np.arange(m, m + size - 1)
    b = np.sqrt(((l + 1.0)**2 - m**2) / ((2*l + 1.0) * (2*l + 3.0)))
    return np.diag(b, 1) + np.diag(b, -1)


def angular_matrix(p, size=40, m=0, c=0.0):
    l = np.arange(m, m + size)
    x = cosine_matrix(size, m)
    return np.diag(l * (l + 1.0)) - 2*p*x - c**2 * (x @ x)


def lam(p, size=40, m=0, index=0, c=0.0):
    return np.linalg.eigvalsh(angular_matrix(p, size, m, c))[index]


def threshold(low, high, size=40, m=0, index=0):
    return brentq(lambda p: lam(p, size, m, index) + 0.25, low, high, xtol=1e-13)


def tau_of(p):
    return np.sqrt(-0.25 - lam(p))


# ---- critical dipole: Legendre matrix against power series from both poles
p_c = threshold(0.3, 1.0)
truncated = {n: threshold(0.3, 1.0, size=n) for n in (2, 3, 4, 5)}
assert abs(truncated[2] - 3*np.sqrt(3)/8) < 1e-10


def pole_series(strength, eigenvalue):
    """Regular solution and its slope at the equator, expanded about a pole."""
    previous, current, value, slope = 0.0, 1.0, 0.0, 0.0
    for k in range(120):
        value += current
        slope += k * current
        following = ((k*(k + 1) - strength - eigenvalue) * current
                     + strength * previous) / (2*(k + 1)**2)
        previous, current = current, following
    return value, slope


def mismatch(p):
    v1, s1 = pole_series(2*p, -0.25)
    v2, s2 = pole_series(-2*p, -0.25)
    return s1*v2 + v1*s2


p_series = brentq(mismatch, 0.1, 1.0, xtol=1e-13)
assert abs(p_series - p_c) < 1e-9
debye = 1e-21 / const.c
au_dipole = const.e * const.physical_constants['Bohr radius'][0]
p_c_debye = p_c * au_dipole / debye
assert abs(p_c - 0.6393) < 5e-5 and abs(p_c_debye - 1.625) < 5e-4

vector = np.linalg.eigh(angular_matrix(p_c))[1][:, 0]
mean_cos = vector @ cosine_matrix(40) @ vector
slope_fd = (lam(p_c + 1e-4) - lam(p_c - 1e-4)) / 2e-4
assert abs(slope_fd + 2*mean_cos) < 1e-6
p_m1 = threshold(1.0, 6.0, m=1)
p_second = threshold(5.0, 10.0, index=1)

# ---- finite dipole: separated equations on a grid in mu
STEP = 0.005


def radial_value(c, index, mu_max=None):
    """Eigenvalue of -(d/dxi)(xi^2-1)(d/dxi) + c^2 xi^2 with a far wall."""
    if mu_max is None:
        mu_max = np.arccosh(1 + 60/c)
    n = int(mu_max / STEP)
    mu = (np.arange(n) + 0.5) * STEP
    edge = np.sinh(np.arange(n + 1) * STEP)
    weight = np.sinh(mu)
    diagonal = (edge[1:] + edge[:-1]) / (weight * STEP**2) + (c*np.cosh(mu))**2
    off = -edge[1:-1] / (np.sqrt(weight[1:] * weight[:-1]) * STEP**2)
    return eigvalsh_tridiagonal(diagonal, off, select='i',
                                select_range=(index, index))[0]


def binding_function(log_c, p, index):
    c = np.exp(log_c)
    return radial_value(c, index) + lam(p, c=c)


def finite_level(p, n):
    """R^2 E of level n = 1, 2, ... for the finite dipole."""
    root = brentq(binding_function, -20.0, np.log(p/2), args=(p, n - 1),
                  xtol=1e-8)
    return -2*np.exp(2*root)


def finite_formula(p, n):
    t = tau_of(p)
    phase = 2*loggamma(1 + 1j*t).imag - loggamma(0.5 + 1j*t).imag
    return -0.5 * (8*np.exp((phase - n*np.pi)/t))**2


# the radial form is bounded below by 1/4, and the bound is approached
box_values = [radial_value(0.0, 0, mu_max=size) for size in (10, 20, 40)]
assert box_values[0] > box_values[1] > box_values[2] > 0.25
assert box_values[2] < 0.26
# no level below the critical dipole
for p_low in (0.60, 0.63):
    assert min(binding_function(s, p_low, 0)
               for s in np.linspace(-18, np.log(p_low/2), 10)) > 0

# ---- trial functions on logarithmic shells
p_ex, charge, distance = 2.0, 1.0, 2.0
tau = tau_of(p_ex)
ratio = np.exp(-2*np.pi/tau)


def shell_form(start, length):
    """Finite-dipole energy form for w = xi^(-1/2) sin(pi (t-start)/length)."""
    k = np.pi/length

    def integrand(t):
        g, dg = np.sin(k*(t - start)), k*np.cos(k*(t - start))
        return (1 - np.exp(-2*t))*(dg - g/2)**2 + lam_ex*g**2
    return quad(integrand, start, start + length)[0]


lam_ex = lam(p_ex)
long_shell = 1.1*np.pi/tau
shells = [shell_form(j*long_shell, long_shell) for j in range(4)]
assert max(shells) < 0
assert shell_form(4.0, 0.9*np.pi/tau) > 0

# ---- worked finite dipole: grid levels against the matching formula
levels = [finite_level(p_ex, n)/distance**2 for n in (1, 2, 3, 4)]
formula = [finite_formula(p_ex, n)/distance**2 for n in (1, 2, 3, 4)]
for n, tolerance in ((2, 0.02), (3, 0.002), (4, 0.002)):
    assert abs(formula[n-1]/levels[n-1] - 1) < tolerance
assert abs(levels[3]/levels[2]/ratio - 1) < 0.005
weak_grid = finite_level(1.0, 1)
assert abs(finite_formula(1.0, 1)/weak_grid - 1) < 0.03
assert min(p_m1, p_second) > p_ex

# ---- same dipole in a Gaussian basis, with no separation of variables
wide = [1e-5 * 2.5**k for k in range(20)]
basis_plus = [[l, [a, 1.0]] for l in (0, 1) for a in wide]
basis_plus += [[l, [a, 1.0]] for l in (2, 3) for a in wide[:14]]
basis_minus = [[l, [0.3 * 2.5**k, 1.0]] for l in (0, 1) for k in range(5)]
mol = gto.M(atom=[['H1', (0, 0, 0)], ['H2', (0, 0, distance)]], unit='Bohr',
            basis={'H1': basis_plus, 'H2': basis_minus}, verbose=0)
hamiltonian = mol.intor('int1e_kin')
for z, sign in ((0.0, -1), (distance, 1)):
    with mol.with_rinv_origin((0.0, 0.0, z)):
        hamiltonian = hamiltonian + sign*charge*mol.intor('int1e_rinv')
s_val, s_vec = eigh(mol.intor('int1e_ovlp'))
keep = s_val > 1e-8
ortho = s_vec[:, keep] / np.sqrt(s_val[keep])
gaussian = np.linalg.eigvalsh(ortho.T @ hamiltonian @ ortho)[:2]
assert abs(gaussian[0]/levels[0] - 1) < 0.01
assert abs(gaussian[1]/levels[1] - 1) < 0.02

# ---- point dipole with hard core r0 = 1: coupled channels on a log grid
channels, step, t_max = 8, 0.02, 9.0
t_grid = np.arange(1, int(t_max/step)) * step
n_grid = len(t_grid)
second = diags([-np.ones(n_grid-1), 2*np.ones(n_grid), -np.ones(n_grid-1)],
               [-1, 0, 1]) / step**2
coupling = angular_matrix(p_ex, channels) + 0.25*np.eye(channels)
operator = (kron(second, identity(channels))
            + kron(identity(n_grid), coupling)).tocsc()
metric = kron(diags(np.exp(2*t_grid)), identity(channels)).tocsc()
core_formula, core_levels = [], []
for n in (1, 2):
    kappa = 2*np.exp((loggamma(1 + 1j*tau).imag - n*np.pi)/tau)
    core_formula.append(-kappa**2/2)
    found = eigsh(operator, k=1, M=metric, sigma=-1.2*kappa**2,
                  which='LM', return_eigenvectors=False)[0]
    core_levels.append(found/2)
assert abs(core_formula[0]/core_levels[0] - 1) < 0.02
assert abs(core_formula[1]/core_levels[1] - 1) < 0.005

# ---- limiting law close to threshold
prefactor = 0.5*(32*np.exp(-np.euler_gamma))**2
near = prefactor*np.exp(-2*np.pi/tau_of(0.64))
assert abs(near/abs(finite_formula(0.64, 1)) - 1) < 0.01

print(f"critical dipole, Legendre matrix: {p_c:.7f} e a0")
print(f"critical dipole, pole series:     {p_series:.7f} e a0")
print(f"critical dipole: {p_c_debye:.4f} D")
for n, value in truncated.items():
    print(f"critical dipole, {n} Legendre functions: {value:.6f} e a0")
print(f"mean cos(theta) at threshold: {mean_cos:.5f}")
print(f"slope of tau^2 at threshold: {2*mean_cos:.5f} per e a0")
print(f"next threshold, m=1: {p_m1:.4f} e a0")
print(f"second threshold, m=0: {p_second:.4f} e a0")
for size, value in zip((10, 20, 40), box_values):
    print(f"lowest radial form value, mu_max={size}: {value:.5f}")
print(f"example: q = {charge:.1f} e, R = {distance:.1f} a0, p = {p_ex:.1f} e a0")
print(f"example lam: {lam_ex:.6f}")
print(f"example tau: {tau:.6f}")
print(f"example shell length pi/tau: {np.pi/tau:.4f}")
print(f"example limiting ratio exp(-2 pi/tau): {ratio:.6f}")
for n in range(4):
    print(f"E{n+1} grid: {levels[n]:.5e}  formula: {formula[n]:.5e} hartree")
for n in range(3):
    print(f"grid ratio E{n+2}/E{n+1}: {levels[n+1]/levels[n]:.6f}")
for n in range(2):
    print(f"E{n+1} Gaussian basis: {gaussian[n]:.5e} hartree")
for n in range(2):
    print(f"hard core r0=1 a0, E{n+1}: {core_levels[n]:.5e}"
          f"  formula: {core_formula[n]:.5e} hartree")
print(f"hard core ratio E2/E1: {core_levels[1]/core_levels[0]:.6f}")
print(f"threshold-law prefactor: {prefactor:.3f} hartree a0^2")
print("finite dipole near threshold, R^2|E1| from matching formula:")
for p in (0.65, 0.70, 0.80, 1.00):
    print(f"p={p:.2f} e a0: tau={tau_of(p):.5f}, "
          f"R^2|E1|={abs(finite_formula(p, 1)):.3e} hartree a0^2")
print(f"p=1.00 e a0: R^2|E1| grid={abs(weak_grid):.3e} hartree a0^2")
print("success")
```

Printed output:

```
critical dipole, Legendre matrix: 0.6393149 e a0
critical dipole, pole series:     0.6393149 e a0
critical dipole: 1.6250 D
critical dipole, 2 Legendre functions: 0.649519 e a0
critical dipole, 3 Legendre functions: 0.639370 e a0
critical dipole, 4 Legendre functions: 0.639315 e a0
critical dipole, 5 Legendre functions: 0.639315 e a0
mean cos(theta) at threshold: 0.36174
slope of tau^2 at threshold: 0.72348 per e a0
next threshold, m=1: 3.7920 e a0
second threshold, m=0: 7.5470 e a0
lowest radial form value, mu_max=10: 0.32824
lowest radial form value, mu_max=20: 0.27167
lowest radial form value, mu_max=40: 0.25577
example: q = 1.0 e, R = 2.0 a0, p = 2.0 e a0
example lam: -1.704857
example tau: 1.206175
example shell length pi/tau: 2.6046
example limiting ratio exp(-2 pi/tau): 0.005466
E1 grid: -8.81338e-02  formula: -8.66033e-02 hartree
E2 grid: -4.73489e-04  formula: -4.73385e-04 hartree
E3 grid: -2.58765e-06  formula: -2.58759e-06 hartree
E4 grid: -1.41445e-08  formula: -1.41441e-08 hartree
grid ratio E2/E1: 0.005372
grid ratio E3/E2: 0.005465
grid ratio E4/E3: 0.005466
E1 Gaussian basis: -8.81296e-02 hartree
E2 Gaussian basis: -4.73450e-04 hartree
hard core r0=1 a0, E1: -7.05664e-03  formula: -7.03564e-03 hartree
hard core r0=1 a0, E2: -3.84673e-05  formula: -3.84577e-05 hartree
hard core ratio E2/E1: 0.005451
threshold-law prefactor: 161.401 hartree a0^2
finite dipole near threshold, R^2|E1| from matching formula:
p=0.65 e a0: tau=0.08819, R^2|E1|=1.789e-29 hartree a0^2
p=0.70 e a0: tau=0.21303, R^2|E1|=2.135e-11 hartree a0^2
p=0.80 e a0: tau=0.35526, R^2|E1|=2.333e-06 hartree a0^2
p=1.00 e a0: tau=0.55433, R^2|E1|=1.025e-03 hartree a0^2
p=1.00 e a0: R^2|E1| grid=1.025e-03 hartree a0^2
success
```
